# Planar estimates of steady copper leakage through a cylindrical via liner: a numerical check

```python
"""
Steady radial diffusion of copper through a cylindrical via liner.

Result under test: the true leakage is J = 2 pi L D dc / ln(b/a).
The planar estimate D dc A / t has relative error -x/2 + O(x^2) when A is the
inner area, and +x^2/12 + O(x^3) when A is the mid-surface area.

Symbols: a inner radius, t liner thickness, b = a + t, L via height,
x = t/a, D diffusivity, dc concentration difference across the liner,
s position of the reference surface (0 inner, 1/2 middle, 1 outer).
A "reduced flux" is J / (2 pi L D dc), a pure number.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq


def solved_flux(a, b, cells=200, diffusivity=None):
    """Reduced flux from a finite-volume solution, c(a) = 1 and c(b) = 0."""
    h = (b - a) / cells
    r_face = a + h * (np.arange(cells) + 0.5)
    d_face = np.ones(cells) if diffusivity is None else diffusivity(r_face)
    g = d_face * r_face / h
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    source = np.zeros(cells - 1)
    source[0] = g[0]
    c = solve_banded((1, 1), bands, source)
    flux_in, flux_out = g[0] * (1 - c[0]), g[-1] * c[-1]
    assert abs(flux_in / flux_out - 1) < 1e-7
    return flux_in


def solved_error(x, s):
    """Relative error of the planar estimate against the solved flux."""
    return (1 + s * x) / x / solved_flux(1.0, 1.0 + x) - 1


def log_ratio(x, s):
    """Derived formula for planar estimate / true leakage."""
    return (1 + s * x) * np.log1p(x) / x


# Log law: flux of the profile through a square contour inside the annulus
def profile(px, py):
    return np.log(3.0 / np.hypot(px, py)) / np.log(3.0)


step = 1e-4
side_flux = quad(lambda y: -(profile(1.5 + step, y) - profile(1.5 - step, y))
                 / (2 * step), -1.5, 1.5)[0]
assert abs(4 * side_flux / (2 * np.pi / np.log(3.0)) - 1) < 1e-6

# Log law against the finite-volume solution, thin to thick liners
for x in (0.1, 0.3, 1.0, 3.0):
    assert abs(solved_flux(1.0, 1.0 + x) * np.log1p(x) - 1) < 5e-5

# Orders of the two errors, from solved fluxes
order_inner = np.log2(solved_error(0.02, 0.0) / solved_error(0.01, 0.0))
order_mid = np.log2(solved_error(0.02, 0.5) / solved_error(0.01, 0.5))
assert abs(order_inner - 1) < 0.02 and abs(order_mid - 2) < 0.02

# First and second coefficients for several reference surfaces
for s in (0.0, 0.25, 0.5, 0.75, 1.0):
    err = solved_error(0.01, s)
    assert abs(err / 0.01 - (s - 0.5)) < 0.005
    assert abs((err - (s - 0.5) * 0.01) / 0.01**2 - (1/3 - s/2)) < 0.005
mid_coefficient = solved_error(0.01, 0.5) / 0.01**2

# Two-sided bounds on both errors
for x in (0.1, 0.3, 1.0, 3.0):
    eps2 = (x / (2 + x))**2
    assert -x/2 < solved_error(x, 0.0) < -x/2 + x**2/3
    assert eps2/3 < solved_error(x, 0.5) < eps2 / (3 * (1 - eps2))


# Concentration-dependent diffusivity leaves the ratio unchanged
def nonlinear_flux(a, b, cylindrical):
    def rhs(r, y):
        area = r if cylindrical else np.ones_like(r)
        return np.vstack((-y[1] / (area * (1 + 3 * y[0])), np.zeros_like(r)))
    grid = np.linspace(a, b, 41)
    guess = np.vstack(((b - grid) / (b - a), np.full(41, 2.0 / (b - a))))
    sol = solve_bvp(rhs, lambda ya, yb: np.array([ya[0] - 1, yb[0]]),
                    grid, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.y[1, 0]


nonlinear_ratio = (1.25 * nonlinear_flux(1.0, 1.5, False)
                   / nonlinear_flux(1.0, 1.5, True))
assert abs(nonlinear_ratio - 1 - solved_error(0.5, 0.5)) < 1e-5


# Double layer: outer half ten times less diffusive than inner half
LAYER_RATIO = 10.0


def double_layer_error(x, use_centroid):
    middle = 1 + x / 2
    flux = solved_flux(1.0, 1.0 + x, diffusivity=lambda r:
                       np.where(r < middle, 1.0, 1 / LAYER_RATIO))
    planar_resistance = x / 2 * (1 + LAYER_RATIO)
    shift = x / 4 * (LAYER_RATIO - 1) / (LAYER_RATIO + 1)
    radius = middle + (shift if use_centroid else 0.0)
    return radius / planar_resistance / flux - 1


order_layer_mid = np.log2(double_layer_error(0.02, False)
                          / double_layer_error(0.01, False))
order_layer_centroid = np.log2(double_layer_error(0.02, True)
                               / double_layer_error(0.01, True))
assert abs(order_layer_mid - 1) < 0.04
assert abs(order_layer_centroid - 2) < 0.04

# Worked example: rough values for copper in a TaN-type liner
a, t, L = 20.0, 3.0, 100.0               # nm
b, x = a + t, t / a
T_anneal, T_use = 673.0, 378.0           # K
D_cm, c_cm = 1e-17, 1e19                 # cm2/s, cm^-3
D, c_in = D_cm * 1e14, c_cm * 1e-21      # nm2/s, nm^-3
anneal = 4 * 3600.0                      # s
J_true = 2 * np.pi * L * D * c_in / np.log(b / a)
J_planar = {s: D * c_in * 2 * np.pi * (a + s * t) * L / t
            for s in (0.0, 0.5, 1.0)}
for s in J_planar:
    assert abs(J_planar[s] / J_true - 1 - solved_error(x, s)) < 1e-6
t_inner = a * brentq(lambda z: log_ratio(z, 0.0) - 0.99, 1e-4, 1)
t_mid = a * brentq(lambda z: log_ratio(z, 0.5) - 1.01, 1e-2, 2)
x_cross = brentq(lambda z: log_ratio(z, 0.5) + log_ratio(z, 0.0) - 2, 1, 100)
assert abs(solved_error(0.5 * x_cross, 0.5)) < abs(solved_error(0.5 * x_cross, 0))

# Start-up from an initially copper-free liner
cells = 100
h = t / cells
g = D * (a + h * (np.arange(cells) + 0.5)) / h
K = np.diag(g[:-1] + g[1:]) - np.diag(g[1:-1], 1) - np.diag(g[1:-1], -1)
A = K / ((a + h * np.arange(1, cells)) * h)[:, None]
steady = np.linalg.solve(K, np.r_[g[0], np.zeros(cells - 2)])
late = expm(-A * anneal) @ (-steady)
integral = np.linalg.solve(A, -steady - late)
delay = -integral[-1] / steady[-1]
rate_shortfall = -late[-1] / steady[-1]
assert abs(delay / (t**2 / (6 * D)) - 1) < 0.005
atoms_steady = J_true * anneal
atoms = atoms_steady * (1 - delay / anneal)

# Use temperature, with a rough activation energy
E_act = 2.0                              # eV
k_eV = constants.k / constants.e
slowdown = np.exp(E_act / k_eV * (1 / T_use - 1 / T_anneal))
delay_use_years = delay * slowdown / constants.year

# Dielectric outside the liner, equal solubility, sink at radius R_sink
D_diel_cm, R_sink = 1e-15, 50.0          # cm2/s, nm
with_dielectric = solved_flux(a, R_sink, 3000, lambda r:
                              np.where(r < b, 1.0, D_diel_cm / D_cm))
extra_resistance = solved_flux(a, b, 300) / with_dielectric - 1
assert abs(extra_resistance / (D_cm / D_diel_cm * np.log(R_sink / b)
                               / np.log(b / a)) - 1) < 1e-3

# Thickness falling linearly with depth from 1.2 t to 0.8 t
uneven = quad(lambda u: np.log1p(x) / np.log1p(x * (1 + 0.2 * u)),
              -1, 1)[0] / 2 - 1
copper_density = 85.0                    # atoms per nm3, rough
depletion = atoms / (np.pi * a**2 * L * copper_density)

print("GENERAL TESTS (pure numbers)")
print(f"order of inner-area error: {order_inner:.3f}")
print(f"order of mid-surface error: {order_mid:.3f}")
print(f"mid-surface error / x^2 at x = 0.01: {mid_coefficient:.4f}")
print(f"double layer, order with mid-surface: {order_layer_mid:.3f}")
print(f"double layer, order with centroid: {order_layer_centroid:.3f}")
print(f"t/a above which inner area beats mid-surface: {x_cross:.1f}")
print("EXAMPLE INPUTS (material values are rough)")
print(f"inner radius a: {a:.1f} nm")
print(f"liner thickness t: {t:.1f} nm")
print(f"outer radius b: {b:.1f} nm")
print(f"via height L: {L:.0f} nm")
print(f"anneal temperature: {T_anneal:.0f} K")
print(f"liner diffusivity D: {D_cm:.1e} cm2/s")
print(f"copper concentration at inner face: {c_cm:.1e} cm^-3")
print("EXAMPLE RESULTS")
print(f"x = t/a: {x:.4f}")
print(f"ln(b/a): {np.log(b / a):.6f}")
print(f"true leakage: {J_true:.5f} atoms/s = {J_true * 3600:.2f} atoms/h")
for s, name in ((0.0, "inner area"), (0.5, "mid-surface"), (1.0, "outer area")):
    print(f"planar, {name}: {J_planar[s]:.5f} atoms/s, "
          f"error {100 * (J_planar[s] / J_true - 1):+.3f} %")
print(f"leading term -x/2: {-50 * x:+.3f} %")
print(f"leading term x^2/12: {100 * x**2 / 12:+.4f} %")
print(f"thickness for 1 % error, inner area: {t_inner:.2f} nm")
print(f"thickness for 1 % error, mid-surface: {t_mid:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"anneal time: {anneal:.0f} s")
print(f"start-up delay at anneal: {delay:.0f} s")
print(f"rate shortfall at end of anneal: {100 * rate_shortfall:.1e} %")
print(f"shortfall of released copper: {100 * delay / anneal:.1f} %")
print(f"atoms released in anneal, steady rate: {atoms_steady:.0f}")
print(f"atoms released in anneal, with delay: {atoms:.0f}")
print(f"counting fluctuation 1/sqrt(atoms): {100 / np.sqrt(atoms):.1f} %")
print(f"fraction of via copper lost: {depletion:.1e}")
print(f"use temperature: {T_use:.0f} K")
print(f"rough activation energy: {E_act:.1f} eV")
print(f"start-up delay at use temperature: {delay_use_years:.1e} years")
print(f"rough dielectric diffusivity: {D_diel_cm:.1e} cm2/s")
print(f"sink radius in dielectric: {R_sink:.0f} nm")
print(f"dielectric / liner resistance: {100 * extra_resistance:.1f} %")
print(f"double-layer diffusivity ratio: {LAYER_RATIO:.0f}")
print(f"double-layer mid-surface error: {100 * double_layer_error(x, False):+.2f} %")
print(f"leakage change, thickness varying +-20 %: {100 * uneven:+.2f} %")
print(f"end region t/L, per end: {100 * t / L:.1f} %")
print("all tests passed")
```

Output:

```
GENERAL TESTS (pure numbers)
order of inner-area error: 0.991
order of mid-surface error: 1.986
mid-surface error / x^2 at x = 0.01: 0.0825
double layer, order with mid-surface: 0.987
double layer, order with centroid: 1.983
t/a above which inner area beats mid-surface: 35.4
EXAMPLE INPUTS (material values are rough)
inner radius a: 20.0 nm
liner thickness t: 3.0 nm
outer radius b: 23.0 nm
via height L: 100 nm
anneal temperature: 673 K
liner diffusivity D: 1.0e-17 cm2/s
copper concentration at inner face: 1.0e+19 cm^-3
EXAMPLE RESULTS
x = t/a: 0.1500
ln(b/a): 0.139762
true leakage: 0.04496 atoms/s = 161.84 atoms/h
planar, inner area: 0.04189 atoms/s, error -6.825 %
planar, mid-surface: 0.04503 atoms/s, error +0.163 %
planar, outer area: 0.04817 atoms/s, error +7.151 %
leading term -x/2: -7.500 %
leading term x^2/12: +0.1875 %
thickness for 1 % error, inner area: 0.41 nm
thickness for 1 % error, mid-surface: 8.29 nm
NEGLECTED EFFECTS
anneal time: 14400 s
start-up delay at anneal: 1500 s
rate shortfall at end of anneal: 2.8e-05 %
shortfall of released copper: 10.4 %
atoms released in anneal, steady rate: 647
atoms released in anneal, with delay: 580
counting fluctuation 1/sqrt(atoms): 4.2 %
fraction of via copper lost: 5.4e-05
use temperature: 378 K
rough activation energy: 2.0 eV
start-up delay at use temperature: 2.3e+07 years
rough dielectric diffusivity: 1.0e-15 cm2/s
sink radius in dielectric: 50 nm
dielectric / liner resistance: 5.6 %
double-layer diffusivity ratio: 10
double-layer mid-surface error: -2.70 %
leakage change, thickness varying +-20 %: +1.27 %
end region t/L, per end: 3.0 %
all tests passed
```
